\section*{How a hot metal line radiates: limits and scaling}

\textbf{Student:} A black body radiates as $T^4$. Why should a platinum line on a chip at 1000 K follow $T^5$?

\textbf{Lecturer:} Its emissivity changes with temperature too. Treat the top face as a flat, opaque, nonmagnetic half-space in vacuum, with a local Drude conductivity and background permittivity 1. For fields varying as $e^{-i\omega t}$ the complex index $N=n+ik$ obeys
\begin{equation}
N^2=1+\frac{i}{u(1-iy)},\qquad u=\varepsilon_0\rho\,\omega,\quad y=\omega\tau ,
\end{equation}
where $\rho$ is the dc resistivity and $\tau$ the relaxation time. Kirchhoff's law and the Fresnel formula give the normal emissivity
\begin{equation}
e_n=1-\left|\frac{N-1}{N+1}\right|^2=\frac{4n}{(n+1)^2+k^2}.
\end{equation}

\textbf{Student:} That is a lot of parameters.

\textbf{Lecturer:} There are three times: $\varepsilon_0\rho$, $\tau$ and $\hbar/k_BT$. So the Planck-averaged emissivity depends on two ratios,
\begin{equation}
g=\frac{\varepsilon_0\rho k_BT}{\hbar},\qquad \delta=\frac{k_BT\tau}{\hbar}.
\end{equation}
With $x=\hbar\omega/k_BT$, we have $u=gx$ and $y=\delta x$.

\textbf{Student:} Start with small $\rho$, then.

\textbf{Lecturer:} For $y\to0$ and $u\ll1$, $n\simeq k\simeq1/\sqrt{2u}$, so $e_n=2\sqrt{2u}-4u+\dots$ Averaging with the Planck weight $15x^3/[\pi^4(e^x-1)]$ gives
\begin{equation}
\epsilon_n=A\sqrt g-Bg+\dots,\quad
A=\frac{30\sqrt2}{\pi^4}\,\Gamma(\tfrac92)\zeta(\tfrac92),\quad
B=\frac{60\cdot4!\,\zeta(5)}{\pi^4}.
\end{equation}
The first term is 0.575 $\sqrt{\rho T}$, with $\rho$ in $\Omega\,$cm and $T$ in K.

\textbf{Student:} It grows without bound as $\rho$ grows!

\textbf{Lecturer:} The first term does; the emissivity does not. For $u\gg1$, still at $y\to0$, $N\simeq1+i/(2u)$ and $e_n\simeq1-1/(16u^2)$. The leading forms $2\sqrt{2u}$ and 1 meet at $u=1/8$. At $\hbar\omega=k_BT$ this means $\rho=$ 0.0108 $\Omega\,$cm.

\textbf{Student:} You also set $\omega\tau$ to zero.

\textbf{Lecturer:} Restore it, keeping $|N|\gg1$. Then $e_n\simeq4n/|N|^2$, or
\begin{equation}
e_n=2\sqrt{2u}\,\sqrt{\sqrt{1+y^2}-y}.
\end{equation}
The last factor is $1-y/2$ for small $y$. For large $y$ the emissivity becomes $2\sqrt{\varepsilon_0\rho/\tau}\,[1-1/(8y^2)]$, a plateau in frequency. The two leading forms meet at $\omega\tau=1/2$. After Planck averaging, $A\sqrt g$ meets $2\sqrt{g/\delta}$ at $\delta_*=4/A^2=$ 0.140.

\textbf{Student:} Which side is our line on?

\textbf{Lecturer:} Take an assumed resistivity of 4 × 10⁻⁵ $\Omega\,$cm and an assumed $\tau$ of 10⁻¹⁵ s. This model has $g=$ 4.64 × 10⁻⁴ and $\delta=$ 0.131, below $\delta_*$. The Hagen--Rubens term gives $\epsilon_n=$ 0.115. Finite $\tau$ multiplies it by $F(\delta)=$ 0.772, the average of $\sqrt{\sqrt{1+y^2}-y}$ with weight $x^{7/2}/(e^x-1)$. The full Fresnel integral gives 0.0849.

\textbf{Student:} That is one direction. The line radiates into a hemisphere.

\textbf{Lecturer:} Let $\mu=\cos\theta$. For $|N|\gg1$ the two polarizations have
\begin{equation}
e_s=\frac{4n\mu}{|N|^2+2n\mu+\mu^2},\qquad
e_p=\frac{4n\mu}{|N|^2\mu^2+2n\mu+1}.
\end{equation}
Away from grazing these are $\mu e_n$ and $e_n/\mu$. The hemispherical value $e_h=\int_0^1(e_s+e_p)\,\mu\,d\mu$ therefore tends to $e_n\int_0^1(\mu^2+1)\,d\mu=\frac43e_n$. The crossover angle is $\mu=1/|N|$, where $e_p$ peaks. For $y\to0$, integrating with $n=k$ gives
\begin{equation}
\frac{e_h}{e_n}=\frac43-\frac1n\left[\ln(\sqrt2\,n)-\frac{13}{12}\right]+\dots
\end{equation}
With the model's $\rho$, still at $y\to0$, this is 1.21 at $\hbar\omega=4k_BT$.

\textbf{Student:} And the power?

\textbf{Lecturer:} To leading order in $g$, the power per area is
\begin{equation}
P=\tfrac43A\sqrt g\,F(\delta)\,\sigma_{SB}T^4 ,
\end{equation}
which is 6710 W/m$^2$ for the model.

\textbf{Student:} If $\rho\propto T$, then $\sqrt g\propto T$. But $\tau$ falls as well, so $F$ should spoil your $T^5$.

\textbf{Lecturer:} Hold the plasma frequency $(\varepsilon_0\rho\tau)^{-1/2}$ fixed. Then $\tau\propto1/T$, $\delta$ stays constant, and $T^5$ survives.

\textbf{Student:} Is $\rho\propto T$ justified?

\textbf{Lecturer:} Assume the Bloch--Grüneisen law, with $z=\Theta_D/T$:
\begin{equation}
\rho_{ph}\propto z^{-5}\!\int_0^z\!\frac{t^5\,dt}{(e^t-1)(1-e^{-t})}
\propto T\left(1-\frac{z^2}{18}+\dots\right),\quad z\ll1.
\end{equation}
For $\delta\to0$, the leading law for $P$ has the exponent
\begin{equation}
\frac{d\ln P}{d\ln T}=\frac92+\frac12\frac{d\ln\rho}{d\ln T}=5+\frac{z^2}{18}+\dots
\end{equation}
With platinum's compiled $\Theta_D=$ 240 K (Wikipedia), it is 5.0032 at 1000 K.

\textbf{Student:} And in the cold?

\textbf{Lecturer:} The high- and low-temperature forms of $\rho_{ph}$, $T$ and $T^5$, meet at $\Theta_D/[4\cdot5!\,\zeta(5)]^{1/4}=$ 50.8 K. Well below that, add a constant residual resistivity $\rho_0$. When $\rho_{ph}\ll\rho_0$, the same leading law has exponent $\frac92+\frac52\rho_{ph}/\rho_0$. The crossover from residual to phonon resistivity lies at $\rho_{ph}=\rho_0$.